**Hole ground doublet of a hard-wall cylindrical germanium wire**

In the spherical Luttinger model the lowest hole level at kz = 0 has |Fz| = 1/2, where Fz = Lz + Jz, J = 3/2 is the band angular momentum and γs is the spherical coupling. The program diagonalizes the Hamiltonian in a polynomial basis for each Fz and asserts agreement with the roots of the Bessel-function wall condition. It also asserts the sector ordering for twelve values of γs/γ1 between 0.02 and 0.48, and obtains Fz = ±1/2 from a Cartesian basis that assumes no angular momentum. For a radius of 10 nm and rough germanium parameters the ground doublet lies at 17.08 meV, with a second |Fz| = 1/2 doublet 0.82 meV above it. The lowest |Fz| = 1/2 band has its minimum away from kz = 0, 1.03 meV below the zone centre. Further output sizes cubic anisotropy, the split-off band, a finite barrier and strain. Cubic anisotropy makes Fz approximate and, in the four-band model, can exchange the two doublets. In the spherical four-band model a strain splitting of about 29 meV of the unfavourable sign changes the ground sector at kz = 0 to |Fz| = 3/2; cubic anisotropy shifts this threshold.

## Program and output

```python
"""Result under test: in a hard-wall cylindrical wire with the spherical Luttinger
Hamiltonian, the lowest hole level at kz = 0 has |Fz| = 1/2, Fz = Lz + Jz.
H = (g1/2 + 5 gs/4) k^2 - gs (k.J)^2, energies in hbar^2/(m0 R^2), lengths in R.
g1, g2, g3: Luttinger parameters; gs: their spherical average (2 g2 + 3 g3)/5.
M: eigenvalue of Fz; heavy, light: bulk coefficients g1/2 -+ gs of k^2;
nu = sqrt(heavy/light); x = R times the heavy in-plane wave number.
Hole energies are positive. Germanium parameters are rough typical values."""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_jacobi, eval_legendre, jv, jn_zeros

g1, g2, g3 = 13.4, 4.2, 5.7
gs = (2 * g2 + 3 * g3) / 5
radius_nm = 10.0
splitoff_eV, barrier_eV, deformation_eV = 0.29, 0.5, 2.5
unit = const.hbar**2 / (const.m_e * (radius_nm * 1e-9)**2) / const.e * 1e3  # meV
heavy, light = g1 / 2 - gs, g1 / 2 + gs
nu = np.sqrt(heavy / light)
sectors = [0.5, 1.5, 2.5, 3.5, 4.5]


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), up


Jz, Jup = spin_matrices(1.5)
Jx, Jy = (Jup + Jup.T) / 2, (Jup - Jup.T) / 2j


def quartet(a, s):
    """Band multiplet: total m values, z and raising operators, two coefficients."""
    return np.diag(Jz), Jz, Jup, a / 2 + 5 * s / 4, s


def radial_functions(n, t, size):
    """Polynomials regular on the axis and zero at t = 1, with derivatives."""
    a = abs(n)
    f, df = np.empty((len(t), size)), np.empty((len(t), size))
    u = 2 * t**2 - 1
    for p in range(size):
        poly = eval_jacobi(p, 2, a, u)
        slope = 0 * t
        if p > 0:
            slope = (p + a + 3) / 2 * eval_jacobi(p - 1, 3, a + 1, u)
        f[:, p] = t**a * (1 - t**2) * poly
        df[:, p] = (a * t**(a - 1.0) * (1 - t**2) * poly - 2 * t**(a + 1) * poly
                    + 4 * t**(a + 1) * (1 - t**2) * slope)
    return f, df


def solve_sector(M, kz=0.0, bands=None, size=14, local=None, outer=1.0, barrier=0.0):
    """Rayleigh-Ritz solution in one Fz sector: energies, vectors, overlap."""
    mvals, opz, up, iso, aniso = bands if bands is not None else quartet(g1, gs)
    node, weight = np.polynomial.legendre.leggauss(80)
    r, w = (node + 1) / 2, weight / 2
    if outer > 1:
        r = np.concatenate([r, 1 + (outer - 1) * r])
        w = np.concatenate([w, (outer - 1) * w])
    w = w * r
    dim = len(mvals)
    F = np.zeros((dim, len(r), dim * size), complex)
    lower, upper = F.copy(), F.copy()
    for s, m in enumerate(mvals):
        n = int(round(M - m))
        f, df = radial_functions(n, r / outer, size)
        df = df / outer
        c = slice(s * size, (s + 1) * size)
        F[s, :, c] = f
        lower[s, :, c] = -1j * (df + n * f / r[:, None])
        upper[s, :, c] = -1j * (df - n * f / r[:, None])

    def inner(A, B, ww=w):
        C = (A.conj() * ww[None, :, None]).reshape(-1, dim * size)
        return C.T @ B.reshape(-1, dim * size)

    kj = (np.tensordot(up, lower, 1) + np.tensordot(up.T, upper, 1)) / 2
    kj = kj + kz * np.tensordot(opz, F, 1)
    S = inner(F, F)
    H = iso * ((inner(lower, lower) + inner(upper, upper)) / 2 + kz**2 * S)
    H = H - aniso * inner(kj, kj)
    if local is not None:
        H = H + inner(F, np.tensordot(local, F, 1))
    if barrier:
        H = H + barrier * inner(F, F, w * (r > 1))
    H, S = (H + H.conj().T) / 2, (S + S.conj().T) / 2
    E, V = eigh(H, S)
    return E, V, S


def lowest(M, **options):
    return solve_sector(M, **options)[0][0]


def wall_function(M, x, ratio):
    """Boundary condition for the spin pair (3/2, -1/2) at kz = 0."""
    l = M - 1.5
    return jv(l, x) * jv(l + 2, ratio * x) + 3 * jv(l + 2, x) * jv(l, ratio * x)


def first_root(M, ratio):
    grid = np.arange(0.3, 14, 0.02)
    v = wall_function(M, grid, ratio)
    i = np.where(v[:-1] * v[1:] < 0)[0][0]
    return brentq(lambda x: wall_function(M, x, ratio), grid[i], grid[i + 1], xtol=1e-13)


# Ritz energies against roots of the Bessel boundary condition
j01, j11, j21 = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0], jn_zeros(2, 1)[0]
E_sector = {M: lowest(M) for M in sectors}
for M in sectors:
    x = min(first_root(M, nu), first_root(-M, nu))
    assert abs(E_sector[M] / (heavy * x**2) - 1) < 1e-8
E_half, V_half, S_half = solve_sector(0.5)
x_mixed = first_root(-0.5, nu)
pair = sorted([heavy * x_mixed**2, heavy * j11**2])
assert np.allclose(E_half[:2], pair, rtol=1e-8)
assert min(E_sector[3.5], E_sector[4.5]) > heavy * j21**2
assert min(E_sector, key=E_sector.get) == 0.5

# Ordering over the allowed range of gs/g1, from diagonalization
for fraction in np.linspace(0.02, 0.48, 12):
    e = [lowest(M, bands=quartet(1.0, fraction)) for M in sectors]
    assert e[0] < min(e[1:]) - 1e-6
# Sign argument in the regime where the M = 3/2 root lies below j11
x_star = first_root(1.5, 0.8)
value = wall_function(-0.5, x_star, 0.8)
assert j01 < x_star < j11 and value < 0
assert abs(value + 8 * jv(2, x_star) * jv(0, 0.8 * x_star)) < 1e-10
assert first_root(-0.5, 0.8) < x_star

# Crossing of the two |Fz| = 1/2 doublets
y_cross = brentq(lambda y: jv(0, y) - 3 * jv(2, y), 1.0, 2.0)
nu_cross = y_cross / j11
frac_cross = (1 - nu_cross**2) / (2 * (1 + nu_cross**2))
e = solve_sector(0.5, bands=quartet(1.0, frac_cross))[0]
assert abs(e[1] / e[0] - 1) < 1e-7

# Spin weights of the ground state: Ritz vector against Bessel functions
size = 14
weights = []
for s in range(4):
    c = slice(s * size, (s + 1) * size)
    v = V_half[c, 0]
    weights.append((v.conj() @ S_half[c, c] @ v).real)
node, weight = np.polynomial.legendre.leggauss(80)
r, w = (node + 1) / 2, weight * (node + 1) / 4
mix = -jv(2, x_mixed) / (np.sqrt(3) * jv(2, nu * x_mixed))
part_hh = jv(2, x_mixed * r) + mix * np.sqrt(3) * jv(2, nu * x_mixed * r)
part_lh = -np.sqrt(3) * jv(0, x_mixed * r) + mix * jv(0, nu * x_mixed * r)
norm_hh, norm_lh = w @ part_hh**2, w @ part_lh**2
assert abs(weights[1] - norm_lh / (norm_hh + norm_lh)) < 1e-7
assert abs(weights[3] - norm_hh / (norm_hh + norm_lh)) < 1e-7


# Finite kz: the wall matrix of bulk cylinder waves must be singular
def wall_residual(E, kz, M=0.5):
    columns = []
    for coefficient, picks in ((heavy, (0, 3)), (light, (1, 2))):
        kappa = np.sqrt(E / coefficient - kz**2)
        vec = np.linalg.eigh(kappa * Jy + kz * Jz)[1]
        columns += [vec[:, i] * jv(M - np.diag(Jz), kappa) for i in picks]
    return np.linalg.svd(np.array(columns), compute_uv=False)[-1]


E_test = lowest(0.5, kz=0.3)
assert wall_residual(E_test, 0.3) < 1e-7
assert wall_residual(1.02 * E_test, 0.3) > 1e-5
band = minimize_scalar(lambda k: lowest(0.5, kz=k), bounds=(0, 1.5), method="bounded")

# Cartesian disk basis: no angular momentum is assumed here
degree = 12
powers = [(a, b) for a in range(degree + 1) for b in range(degree + 1 - a)]
node, weight = np.polynomial.legendre.leggauss(24)
angle = 2 * np.pi * np.arange(48) / 48
rr, aa = np.meshgrid((node + 1) / 2, angle, indexing="ij")
X, Y = (rr * np.cos(aa)).ravel(), (rr * np.sin(aa)).ravel()
W = (np.outer(weight / 2, np.ones(48)) * rr * 2 * np.pi / 48).ravel()


def legendre_slope(a, z):
    series = np.zeros(a + 1)
    series[a] = 1
    return np.polynomial.legendre.legval(z, np.polynomial.legendre.legder(series))


B, BX, BY = [], [], []
for a, b in powers:
    pa, pb = eval_legendre(a, X), eval_legendre(b, Y)
    edge = 1 - X**2 - Y**2
    B.append(edge * pa * pb)
    BX.append(-2 * X * pa * pb + edge * legendre_slope(a, X) * pb)
    BY.append(-2 * Y * pa * pb + edge * pa * legendre_slope(b, Y))
B, BX, BY = np.array(B), np.array(BX), np.array(BY)
disk_S = (B * W) @ B.T
disk_L = -1j * ((B * W) @ (X * BY - Y * BX).T)
disk_F = np.kron(np.eye(4), disk_L) + np.kron(Jz, disk_S)
big_S = np.kron(np.eye(4), disk_S)
parity = np.tile([(-1.0)**(a + b) for a, b in powers], 4)


def disk_solution(b2, b3, axes):
    """Cubic Luttinger wire; columns of axes are wire x, y, z in crystal axes.
    Returns ground energy, gap to next doublet, the two projected Fz values
    of the ground doublet and its orbital parity."""
    Jc = [sum(axes[c, k] * (Jx, Jy, Jz)[k] for k in range(3)) for c in range(3)]
    H = np.zeros_like(disk_F)
    grads = (BX, BY)
    for a in range(2):
        for b in range(2):
            D = (g1 / 2 + 5 * b2 / 4) * (a == b) * np.eye(4, dtype=complex)
            for c in range(3):
                D -= b2 * axes[c, a] * axes[c, b] * Jc[c] @ Jc[c]
                for d in range(c + 1, 3):
                    kk = (axes[c, a] * axes[d, b] + axes[d, a] * axes[c, b]) / 2
                    D -= b3 * kk * (Jc[c] @ Jc[d] + Jc[d] @ Jc[c])
            H += np.kron(D, (grads[a] * W) @ grads[b].T)
    E, V = eigh((H + H.conj().T) / 2, big_S, subset_by_index=[0, 3])
    doublet = V[:, :2]
    fz = np.linalg.eigvalsh(doublet.conj().T @ disk_F @ doublet)
    par = np.trace(doublet.conj().T @ big_S @ (parity[:, None] * doublet)).real / 2
    assert abs(E[1] - E[0]) < 1e-6 * E[0]
    return E[0], E[2] - E[0], fz, par


axes001 = np.eye(3)
axes110 = np.array([[0, 0, 1], [1, -1, 0], [1, 1, 0]], float).T
axes111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float).T
axes110 /= np.linalg.norm(axes110, axis=0)
axes111 /= np.linalg.norm(axes111, axis=0)
for axes in (axes001, axes111):
    e0, gap0, fz0, par0 = disk_solution(gs, gs, axes)
    assert abs(e0 / E_half[0] - 1) < 1e-6
    assert np.allclose(fz0, [-0.5, 0.5], atol=1e-5)
cubic = {name: disk_solution(g2, g3, axes) for name, axes in
         (("[001]", axes001), ("[110]", axes110), ("[111]", axes111))}

# Split-off band: orbital L = 1 times spin 1/2
Lz, Lup = spin_matrices(1)
sz, sup = spin_matrices(0.5)
LS = np.kron(Lz, sz) + (np.kron(Lup, sup.T) + np.kron(Lup.T, sup)) / 2
six = (np.diag(np.kron(Lz, np.eye(2)) + np.kron(np.eye(3), sz)),
       np.kron(Lz, np.eye(2)), np.kron(Lup, np.eye(2)), g1 / 2 + 2 * gs, 3 * gs)
so_projector = (np.eye(6) - 2 * LS) / 3
so_local = splitoff_eV * 1e3 / unit * so_projector
six_half = solve_sector(0.5, bands=six, size=18, local=so_local)[0]
assert np.min(abs(six_half - heavy * j11**2)) < 1e-6
far = lowest(0.5, bands=six, local=1e5 * so_projector)
assert abs(far / E_half[0] - 1) < 5e-3
six_sector = {M: lowest(M, bands=six, size=18, local=so_local) for M in sectors}
assert six_sector[0.5] < E_half[0]

# Finite barrier, same band parameters on both sides
wall = dict(outer=1.6, barrier=barrier_eV * 1e3 / unit)
soft = {M: lowest(M, size=30, **wall) for M in sectors}
assert abs(lowest(0.5, size=24, **wall) / soft[0.5] - 1) < 1e-3
assert soft[0.5] < E_half[0]


# Strain splitting that lowers Jz = +-3/2 until the ground sector changes
def sector_margin(splitting):
    shift = -splitting / 2 * (Jz @ Jz - 1.25 * np.eye(4))
    e = [lowest(M, local=shift) for M in sectors]
    return min(e[1:]) - e[0]


step = 10.0
while sector_margin(step) > 0:
    step += 10.0
    assert step < 1000
strain_split = brentq(sector_margin, step - 10.0, step, xtol=1e-6)
shift = -(strain_split + 0.1) / 2 * (Jz @ Jz - 1.25 * np.eye(4))
strain_M = min(sectors, key=lambda M: lowest(M, local=shift))

print(f"Luttinger g1, g2, g3 (rough): {g1}, {g2}, {g3}; spherical gs = {gs:.3f}")
print(f"wire radius = {radius_nm:.1f} nm; hbar^2/(m0 R^2) = {unit:.5f} meV")
print(f"heavy, light coefficients of k^2 = {heavy:.3f}, {light:.3f}; nu = {nu:.5f}")
print(f"Bessel zeros j01, j11, j21 = {j01:.5f}, {j11:.5f}, {j21:.5f}")
print(f"mixed |Fz|=1/2 root x = {x_mixed:.6f}; heavy root x = {j11:.6f}")
for M in sectors:
    print(f"lowest |Fz|={M}: {E_sector[M]:.5f} units = {E_sector[M] * unit:.4f} meV")
gap = (E_half[1] - E_half[0]) * unit
print(f"second |Fz|=1/2 doublet = {E_half[1] * unit:.4f} meV")
print(f"gap of the two doublets = {gap:.4f} meV = kB * {gap * 1e-3 * const.e / const.k:.2f} K")
print(f"ground energy = {E_half[0] * unit * 1e-3 / const.value('Hartree energy in eV'):.4e} hartree")
print(f"Fz=+1/2 ground weights: Jz=+1/2 {weights[1]:.4f}, Jz=-3/2 {weights[3]:.4f}")
print(f"doublet crossing: y = {y_cross:.5f}, nu = {nu_cross:.5f}, gs/g1 = {frac_cross:.5f}")
print(f"germanium example gs/g1 = {gs / g1:.5f}")
print(f"sign check nu=0.8: M=3/2 root {x_star:.5f}, M=-1/2 root {first_root(-0.5, 0.8):.5f}")
print(f"M=-1/2 wall function at that M=3/2 root = {value:.5f}")
print(f"Cartesian ground = {e0 * unit:.4f} meV; Fz = {fz0[0]:.6f}, {fz0[1]:.6f}")
print(f"|Fz|=1/2 band minimum: kz = {band.x / radius_nm:.5f} 1/nm")
print(f"band minimum below zone centre by {(E_half[0] - band.fun) * unit:.4f} meV")
print(f"spherical ground orbital parity = {par0:+.3f}")
for name, (e, separation, fz, par) in cubic.items():
    print(f"cubic {name}: E = {e * unit:.4f} meV, next doublet +{separation * unit:.4f} meV")
    print(f"cubic {name}: projected |Fz| = {fz[1]:.5f}, orbital parity = {par:+.3f}")
print(f"split-off energy (rough) = {splitoff_eV:.2f} eV")
print(f"six-band ground = {six_sector[0.5] * unit:.4f} meV, next +{(six_half[1] - six_half[0]) * unit:.4f} meV")
print(f"six-band ground sector |Fz| = {min(six_sector, key=six_sector.get)}")
print(f"barrier (rough) = {barrier_eV:.2f} eV; soft-wall ground = {soft[0.5] * unit:.3f} meV")
print(f"soft-wall ground sector |Fz| = {min(soft, key=soft.get)}")
print(f"strain splitting ending |Fz|=1/2 ground = {strain_split * unit:.3f} meV")
print(f"new ground sector beyond it: |Fz| = {strain_M}")
print(f"deformation potential (rough) = {deformation_eV:.1f} eV")
print(f"matching strain difference = {strain_split * unit / (2e3 * deformation_eV) * 100:.3f} percent")
print("verified")
```

It prints:

```
Luttinger g1, g2, g3 (rough): 13.4, 4.2, 5.7; spherical gs = 5.100
wire radius = 10.0 nm; hbar^2/(m0 R^2) = 0.76200 meV
heavy, light coefficients of k^2 = 1.600, 11.800; nu = 0.36823
Bessel zeros j01, j11, j21 = 2.40483, 3.83171, 5.13562
mixed |Fz|=1/2 root x = 3.743391; heavy root x = 3.831706
lowest |Fz|=0.5: 22.42076 units = 17.0845 meV
lowest |Fz|=1.5: 39.32420 units = 29.9649 meV
lowest |Fz|=2.5: 63.52537 units = 48.4061 meV
lowest |Fz|=3.5: 90.67151 units = 69.0914 meV
lowest |Fz|=4.5: 121.64565 units = 92.6936 meV
second |Fz|=1/2 doublet = 17.9002 meV
gap of the two doublets = 0.8156 meV = kB * 9.47 K
ground energy = 6.2785e-04 hartree
Fz=+1/2 ground weights: Jz=+1/2 0.9818, Jz=-3/2 0.0182
doublet crossing: y = 1.35660, nu = 0.35405, gs/g1 = 0.38861
germanium example gs/g1 = 0.38060
sign check nu=0.8: M=3/2 root 2.86435, M=-1/2 root 2.56580
M=-1/2 wall function at that M=3/2 root = -0.23171
Cartesian ground = 17.0845 meV; Fz = -0.500000, 0.500000
|Fz|=1/2 band minimum: kz = 0.05097 1/nm
band minimum below zone centre by 1.0280 meV
spherical ground orbital parity = +1.000
cubic [001]: E = 19.1601 meV, next doublet +2.3041 meV
cubic [001]: projected |Fz| = 0.49822, orbital parity = +1.000
cubic [110]: E = 16.0309 meV, next doublet +0.0288 meV
cubic [110]: projected |Fz| = 0.43784, orbital parity = -1.000
cubic [111]: E = 14.9414 meV, next doublet +0.5773 meV
cubic [111]: projected |Fz| = 0.48724, orbital parity = -1.000
split-off energy (rough) = 0.29 eV
six-band ground = 16.3590 meV, next +1.5411 meV
six-band ground sector |Fz| = 0.5
barrier (rough) = 0.50 eV; soft-wall ground = 13.330 meV
soft-wall ground sector |Fz| = 0.5
strain splitting ending |Fz|=1/2 ground = 28.750 meV
new ground sector beyond it: |Fz| = 1.5
deformation potential (rough) = 2.5 eV
matching strain difference = 0.575 percent
verified
```
